Dear colleague,

The first calculation in this letter is **wrong**. It keeps the slowest diffusion mode alone at a time much shorter than $d^2/D$, and so makes the oxygen vacancies in your film appear to leave the electrode too early. I set it out so that you can recognise the symptom, and then I mend it.

## The model

The film occupies $0\le x\le d$ and holds $N$ vacancies per unit area, with concentration $c(x,t)$. I use three premises.

1. The neutral limit holds: the vacancies diffuse with a constant coefficient $D$, do not drift in any applied or space-charge field, and are neither created nor destroyed.
2. Both faces block the vacancies.
3. At $t=0$ all the vacancies lie in a sheet just inside the face $x=0$.

The first two premises give

$$\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial x^2},\qquad \frac{\partial c}{\partial x}=0\ \text{ at } x=0 \text{ and } x=d. \tag{1}$$

In this model wake-up is the homogenisation of the sheet. I measure its progress by the centroid

$$\bar x(t)=\frac1N\int_0^d x\,c(x,t)\,dx,$$

which starts at $0$ and equals $d/2$ for a uniform distribution.

To stand for your Pb(Zr,Ti)O₃ capacitor I take a model film with $d$ = 100 nm, held at 150 °C, and an assumed $D$ = 10⁻¹⁵ cm²/s at that temperature. The numbers below therefore belong to the model and are no data on the material. We ask where the centroid is after 60 s, and when it reaches $x_*$ = 10 nm.

## The wrong attempt

The functions $\cos(n\pi x/d)$ satisfy the boundary conditions, and by (1) each decays at the rate $n^2/\tau$, where

$$\tau=\frac{d^2}{\pi^2D}.$$

For our film $\tau$ = 1.01 × 10⁴ s. The initial sheet has the mean concentration $N/d$, and its cosine coefficients are $(2/d)\int_0^d c(x,0)\cos(n\pi x/d)\,dx=2N/d$ for every $n\ge1$. Hence

$$c(x,t)=\frac Nd\left[1+2\sum_{n=1}^{\infty}\cos\frac{n\pi x}{d}\,e^{-n^2t/\tau}\right]. \tag{2}$$

The attempt now argues that the higher modes decay at least four times as fast as the first, and drops them:

$$c_1(x,t)=\frac Nd\left[1+2\cos\frac{\pi x}{d}\,e^{-t/\tau}\right]\qquad\text{(wrong at early times)}. \tag{3}$$

With $\int_0^d x\cos(\pi x/d)\,dx=-2d^2/\pi^2$, the centroid of this profile is

$$\bar x_1(t)=\frac d2-\frac{4d}{\pi^2}\,e^{-t/\tau}. \tag{4}$$

The wrong answers follow. After 60 s the centroid would stand at 9.71 nm, and it would reach $x_*$ at

$$t_1=\tau\ln\frac{8d}{\pi^2(d-2x_*)},$$

which is 133 s.

## The symptom

Put $t=0$ in (4). The result is

$$\bar x_1(0)=\left(\frac12-\frac4{\pi^2}\right)d,$$

or 9.47 nm, although every vacancy is then at $x=0$. Of the 9.71 nm just obtained, 9.47 nm is there before anything has moved, and it would be there even for immobile vacancies, $D\to0$.

The profile gives a second warning. At the far face, (3) reads $c_1(d,t)=(N/d)(1-2e^{-t/\tau})$, which is negative for $t<\tau\ln2$, that is, for the first 7020 s. After 60 s it equals −0.988 times the mean concentration.

Checking the diffusion equation, the boundary conditions or the number of vacancies would not expose the slip, because (3) passes all three. What it violates is the initial condition.

## The faulty line

The fault is the step from (2) to (3). All modes start with the same amplitude, and the amplitude of mode $n$ relative to the first is $e^{-(n^2-1)t/\tau}$. A faster decay rate removes a mode once it has had time to act, and here it has not. After 60 s we have $t/\tau$ = 0.00592, and every mode with $n$ below $\sqrt{\tau/t}$ = 13.0 still has more than $1/e$ of its initial amplitude. These are the modes that keep the distribution narrow and close to the electrode.

## The mended derivation

Keep all of (2). Integration by parts gives

$$\int_0^d x\cos\frac{n\pi x}{d}\,dx=\frac{d^2}{n^2\pi^2}\left[(-1)^n-1\right].$$

The even modes, which are symmetric about the middle of the film, do not move the centroid. The odd modes give the homogenisation law

$$\boxed{\;\frac d2-\bar x(t)=\frac{4d}{\pi^2}\sum_{n\ \mathrm{odd}}\frac{1}{n^2}\exp\left(-\frac{n^2\pi^2Dt}{d^2}\right)\;} \tag{5}$$

for all $t\ge0$ under the three premises. Since $\sum_{n\ \mathrm{odd}}1/n^2=\pi^2/8$, it gives $\bar x(0)=0$, as required. The first mode carries the fraction $8/\pi^2$, or 81.1%, of the initial distance $d/2$. The remainder is the false offset found above.

**Late times.** The terms that (4) omits are positive, and each has $n^2\ge9$. Therefore

$$0<\bar x_1-\bar x\le\left(\frac12-\frac4{\pi^2}\right)d\,e^{-9t/\tau}. \tag{6}$$

Their ratio to the retained term $(4d/\pi^2)e^{-t/\tau}$ is at most $(\pi^2/8-1)e^{-8t/\tau}$. The late approach to the middle of the film is thus a single exponential with relaxation time $\tau=d^2/(\pi^2D)$. The ratio is no larger than a chosen tolerance $\varepsilon$ once

$$t\ge\frac\tau8\ln\frac{\pi^2/8-1}{\varepsilon}. \tag{7}$$

**Early times.** Here it is convenient to write the same solution with images. Repeated reflection in the two faces produces sheets of strength $2N$ at $x=2md$, for every integer $m$, and each spreads as a Gaussian:

$$c(x,t)=\frac{N}{\sqrt{\pi Dt}}\sum_{m=-\infty}^{\infty}\exp\left[-\frac{(x-2md)^2}{4Dt}\right].$$

This sum is even about both faces, so no flux crosses them, and its integral over the film is $N$. Multiplying the diffusion equation in (1) by $x$ and integrating by parts gives

$$\frac{d\bar x}{dt}=\frac DN\left[c(0,t)-c(d,t)\right]=\sqrt{\frac{D}{\pi t}}\left[1+2\sum_{k=1}^{\infty}(-1)^k e^{-k^2d^2/(4Dt)}\right].$$

The terms alternate in sign and decrease in size, so the last bracket lies between $1-2e^{-d^2/(4Dt)}$ and $1$. The exponential grows with $t$, so its value at the end of a time interval bounds it throughout. Integration from $\bar x(0)=0$ then yields

$$2\sqrt{\frac{Dt}{\pi}}\left[1-2e^{-d^2/(4Dt)}\right]\le\bar x(t)\le2\sqrt{\frac{Dt}{\pi}}. \tag{8}$$

For $t\ll d^2/D$ the centroid therefore follows the square-root law $\bar x\simeq2\sqrt{Dt/\pi}$. It falls short of this value by a fraction no larger than $\varepsilon$ as long as

$$t\le\frac{d^2}{4D\ln(2/\varepsilon)}. \tag{9}$$

## The size of the error

For the model film the three expressions give these centroids.

| $t$ (s) | Full law (5) (nm) | First mode (4) (nm) | $2\sqrt{Dt/\pi}$ (nm) | $\bar x_1/\bar x$ |
|---|---|---|---|---|
| 10 | 1.13 | 9.51 | 1.13 | 8.43 |
| 60 | 2.76 | 9.71 | 2.76 | 3.51 |
| 600 | 8.74 | 11.8 | 8.74 | 1.35 |
| 3600 | 21.4 | 21.6 | 21.4 | 1.01 |
| 30000 | 47.9 | 47.9 | 61.8 | 1 |

After 60 s the centroid is at 2.76 nm, so the wrong attempt overstates its travel by a factor of 3.51.

The square-root law puts the arrival at $x_*$ at $t_*=\pi x_*^2/(4D)$, which is 785 s. At that time the relative correction allowed by (8) is at most 3.0 × 10⁻¹⁴. The wrong answer of 133 s is too short by a factor of 5.91. Both (4) and (5) depend on $D$ and $t$ through the product $Dt$. If you measured this arrival time and converted it with (4), you would therefore obtain a diffusion coefficient too small by the same factor.

Rescaling the single exponential so that it starts from zero does not repair it. The form $(d/2)(1-e^{-t/\tau})$ rises linearly in $t$ at first, whereas (8) requires $\sqrt t$. After 60 s it gives 0.295 nm, too small by a factor of 9.36.

With a tolerance of 1%, condition (9) admits the square-root law up to 4720 s, and condition (7) admits the single mode from 3990 s onward. The two ranges overlap, so the two simple forms together cover the whole homogenisation. Fit your early points with $2\sqrt{Dt/\pi}$, which does not contain the thickness, and your late points with (4), whose relaxation time grows as $d^2$.